## Problem 1. The polarisability as a sum over states

**Lecturer:** Take one nonrelativistic, spinless electron and a fixed point nucleus of charge $Z$, in a uniform static field $F$ along $z$. We use atomic units, in which $\hbar$, $m_e$, $4\pi\varepsilon_0$ and the elementary charge equal 1. Lengths are then in Bohr radii $a_0$, energies in hartrees, and polarisabilities in $4\pi\varepsilon_0a_0^3$, or in $a_0^3$ when quoted as volumes. The Hamiltonian is

$$H=H_0+Fz,\qquad H_0=-\tfrac12\nabla^2-\frac Zr .$$

The polarisability $\alpha$ of the 1s state is defined by the second-order energy shift $-\tfrac12\alpha F^2$. Express $\alpha$ through oscillator strengths, and find how each contribution depends on $Z$.

**Solution**

**Student:** I object to the starting point. The term $Fz$ falls without bound as $z\to-\infty$. Why should there be a perturbed bound state to expand?

**Lecturer:** We do not assume one. We define $\alpha$ by a coefficient of the formal Rayleigh–Schrödinger series, which does not require the series to converge. We need the unperturbed level $E_0$ to be non-degenerate, and the spinless 1s level is. Write the state as $\psi_0+F\psi^{(1)}+\dots$ and the energy as $E_0+FE^{(1)}+F^2E^{(2)}+\dots$. Parity gives $E^{(1)}=\langle\psi_0|z|\psi_0\rangle=0$, and collecting powers of $F$ gives

$$(H_0-E_0)\psi^{(1)}=-z\psi_0,\qquad \alpha=-2E^{(2)}=-2\langle\psi_0|z|\psi^{(1)}\rangle. \tag{1}$$

**Student:** Then I expand $\psi^{(1)}$ in eigenstates of $H_0$. Since $z\psi_0$ is a radial function times $\cos\theta$, I need the states with $l=1$, $m=0$, which are the $np$ states with $n\ge2$.

**Lecturer:** The complete set also contains the $p$ states of energy $E>0$, which we normalise to $\delta(E-E')$. With the excitation energies $\omega_n=E_n-E_0$ and $\omega_E=E-E_0$, define the oscillator strengths

$$f_n=2\omega_n|\langle np|z|\psi_0\rangle|^2,\qquad \frac{df}{dE}=2\omega_E|\langle Ep|z|\psi_0\rangle|^2 .$$

By (1), each expansion coefficient of $\psi^{(1)}$ is minus the matrix element of $z$ divided by the excitation energy. Hence

$$\alpha=\alpha_b+\alpha_c,\qquad \alpha_b=\sum_{n=2}^\infty\frac{f_n}{\omega_n^2},\qquad \alpha_c=\int_0^\infty\frac{df}{dE}\,\frac{dE}{\omega_E^2}. \tag{2}$$

For the dependence on $Z$, substitute $\mathbf r=\mathbf r'/Z$. This turns $H_0$ into $Z^2$ times the hydrogen Hamiltonian, so excitation energies scale as $Z^2$. The squared bound matrix elements scale as $Z^{-2}$, and so does $|\langle Ep|z|\psi_0\rangle|^2dE$ for corresponding energy intervals. Thus $f_n$ and $(df/dE)\,dE$ are independent of $Z$, and each contribution to (2) scales as $Z^{-4}$. We can set $Z=1$ and restore this factor at the end.

## Problem 2. The total without a sum

**Lecturer:** Solve (1) directly, with $\psi_0=e^{-r}/\sqrt\pi$ and $E_0=-\tfrac12$, and obtain $\alpha$.

**Solution**

**Student:** The angular dependence suggests $\psi^{(1)}=-g(r)\cos\theta\,\psi_0$. Using $(H_0-E_0)\psi_0=0$ and $d\psi_0/dr=-\psi_0$, I get

$$-\frac12\left(g''+\frac{2g'}{r}-\frac{2g}{r^2}\right)+g'=r .$$

The trial form $g=Ar+Br^2$ makes the left side $A-2B+2Br$. So $B=\tfrac12$, $A=1$, and

$$\psi^{(1)}=-\left(r+\tfrac12r^2\right)\cos\theta\,\psi_0 .$$

But that was a guess. Another solution might give another $\alpha$.

**Lecturer:** The difference of two regular, normalisable solutions is annihilated by $H_0-E_0$. Because the level is non-degenerate, that difference is a multiple of $\psi_0$, and it drops out of $\alpha$ by parity. Now use the angular average $\tfrac13$ of $\cos^2\theta$ and the ground-state moments $\langle r^j\rangle=(j+2)!/2^{j+1}$:

$$\alpha=\frac23\left\langle r^2+\tfrac12r^3\right\rangle=\frac23\left(3+\frac{15}{4}\right)=\frac92 . \tag{3}$$

The two parts of (2) must add up to this value.

## Problem 3. One integral for all the p states

**Lecturer:** The normalised Coulomb functions with $l=1$, $m=0$ are $N u_\kappa(r)Y_{10}$, where

$$u_\kappa(r)=r\,e^{-\kappa r}M\!\left(2-\frac1\kappa,\,4,\,2\kappa r\right)$$

and $M$ is Kummer's confluent hypergeometric function. Their energy is $-\kappa^2/2$. Bound states have $\kappa=1/n$, and continuum states have $\kappa=ik$ with $k>0$ and $E=k^2/2$. The respective normalisation constants are given by

$$N_n^2=\frac{4(n^2-1)}{9n^5},\qquad N_E^2=\frac{4(1+k^2)}{9\,(1-e^{-2\pi/k})}.$$

Find $f_n$ and $df/dE$.

**Solution**

**Student:** The ground state is $2e^{-r}Y_{00}$, and $\langle Y_{10}|\cos\theta|Y_{00}\rangle=1/\sqrt3$. The matrix element of $z$ is therefore $NJ/\sqrt3$, with

$$J(\kappa)=2\int_0^\infty r^4e^{-(1+\kappa)r}M(a,4,2\kappa r)\,dr,\qquad a=2-\frac1\kappa .$$

That looks like a different integral for each $n$.

**Lecturer:** Use the series $M(a,4,y)=\sum_{j\ge0}(a)_j\,y^j/[(4)_j\,j!]$, where $(a)_j=a(a+1)\cdots(a+j-1)$ and $(a)_0=1$. Since $\int_0^\infty r^{3+j}e^{-sr}dr=6\,(4)_j/s^{4+j}$, integrating term by term leaves a binomial series:

$$\int_0^\infty r^3e^{-sr}M(a,4,2\kappa r)\,dr=6\,s^{a-4}(s-2\kappa)^{-a}.$$

**Student:** That series converges for $|s|>2|\kappa|$. You want $s=1+ik$, which violates the condition at large $k$.

**Lecturer:** For bound states $M$ is a polynomial in $r$, and for continuum states it is bounded on the positive $r$ axis. In both cases the integral is analytic for $\operatorname{Re}s>0$. So is the right side, with principal powers, and the identity extends to that half-plane by analytic continuation.

Now apply $-\partial/\partial s$ to supply the fourth power of $r$. The right side becomes

$$6\,s^{a-5}(s-2\kappa)^{-a-1}\,(4s-8\kappa+2a\kappa).$$

At $s=1+\kappa$ and $a=2-1/\kappa$ the last bracket equals 2, so

$$J(\kappa)=\frac{24}{(1-\kappa^2)^3}\left(\frac{1-\kappa}{1+\kappa}\right)^{1/\kappa}. \tag{4}$$

**Student:** The excitation energy is $(1-\kappa^2)/2$, so the oscillator strength is $(1-\kappa^2)N^2J^2/3$. With $\kappa=1/n$ this is

$$f_n=\frac{2^8\,n^5\,(n-1)^{2n-4}}{3\,(n+1)^{2n+4}}. \tag{5}$$

For $\kappa=ik$, though, (4) has an imaginary exponent.

**Lecturer:** Its base is $(1-ik)/(1+ik)=e^{-2i\arctan k}$, so the power is the real number $e^{-2(\arctan k)/k}$. The same product then gives

$$\frac{df}{dE}=\frac{2^8}{3}\,\frac{e^{-4(\arctan k)/k}}{(1+k^2)^4\,(1-e^{-2\pi/k})}. \tag{6}$$

## Problem 4. The discrete share

**Lecturer:** Evaluate $\alpha_b$, with upper and lower bounds that account for the whole infinite series.

**Solution**

**Student:** Dividing (5) by $\omega_n^2=(n^2-1)^2/(4n^4)$ gives the terms

$$t_n=\frac{f_n}{\omega_n^2}=\frac{2^{10}\,n^9\,(n-1)^{2n-6}}{3\,(n+1)^{2n+6}}.$$

The first is $t_2=2^{19}/3^{11}$, or 2.9596, and the next is 0.4005. The sum through $n=50$ is 3.6620. But infinitely many levels remain, and each contributes a positive amount. They could still bring the sum to $9/2$.

**Lecturer:** Then we bound them. Put $x=1/n$ and use $\ln[(1+x)/(1-x)]=2\operatorname{artanh}x$ to write

$$t_n=\frac{2^{10}}{3}\,\frac{h(1/n)}{n^3},\qquad h(x)=\frac{e^{-4(\operatorname{artanh}x)/x}}{(1-x^2)^6}.$$

For $0<x<1$ the power series of the logarithm is

$$\ln h(x)=-4+\sum_{j=1}^\infty\left(\frac6j-\frac4{2j+1}\right)x^{2j}.$$

Each coefficient in the sum is positive, so $h$ increases with $x$ from the limit $e^{-4}$ at $x=0$. For $n\ge51$ we therefore have $e^{-4}<h(1/n)\le h(1/51)$, and

$$\frac{2^{10}}{3}\,e^{-4}\,S<\sum_{n=51}^\infty t_n<\frac{2^{10}}{3}\,h(1/51)\,S,\qquad S=\zeta(3)-\sum_{n=1}^{50}\frac1{n^3},$$

where $\zeta$ is the Riemann zeta function.

**Student:** I find $S$ = 1.96 × 10⁻⁴, so the remaining levels add about 0.00123. That puts $\alpha_b$ between 3.663257 and 3.663259. The bound states fall short of (3) by 0.837.

## Problem 5. The continuum share

**Lecturer:** Calculate $\alpha_c$ from (6), without subtracting $\alpha_b$ from the total, and check the result with a sum rule.

**Solution**

**Student:** First, why should the continuum enter at all? Its states lie at least half a hartree above the ground state, and $F$ can be as weak as I please.

**Lecturer:** They enter as basis functions, and their inclusion describes no transition. The correction $\psi^{(1)}$ of Problem 2 is localised, decaying as $r^2e^{-r}$. Problem 4 shows that it does not lie in the span of the bound states, since otherwise $\alpha_b$ would equal $9/2$. Its remaining component is a normalisable superposition of continuum states. Weakening the field reduces both components of $F\psi^{(1)}$ by the same factor.

**Student:** Then I insert $dE=k\,dk$ and $\omega_E=(1+k^2)/2$ into (2):

$$\alpha_c=\frac{2^{10}}{3}\int_0^\infty\frac{k\,e^{-4(\arctan k)/k}}{(1+k^2)^6\,(1-e^{-2\pi/k})}\,dk. \tag{7}$$

The integrand behaves as $e^{-4}k$ near zero and as $k^{-10}/(2\pi)$ at large $k$, so the integral converges. Numerical quadrature gives $\alpha_c$ = 0.83674. With the midpoint of my bounds for $\alpha_b$, the sum is 4.50000, in agreement with (3). Still, that tests one weighting of the spectrum. I want a test that is independent of Problem 2.

**Lecturer:** Use $[H_0,z]=-\partial/\partial z$, which gives $[z,[H_0,z]]=1$. Take the ground-state expectation value and insert the complete set of states. The result is the Thomas–Reiche–Kuhn sum rule,

$$f_b+f_c=1,\qquad f_b=\sum_{n=2}^\infty f_n,\qquad f_c=\int_0^\infty\frac{df}{dE}\,dE .$$

The bounding argument of Problem 4 applies to $f_b$ with the prefactor $2^8/3$ and with the power 4 in place of 6 in $h$. The series coefficients become $4/j-4/(2j+1)$ and remain positive.

**Student:** That gives $f_b$ = 0.56500, and integrating (6) gives $f_c$ = 0.43500. Their sum is 1.00000, so the same strengths pass this test too.

## Problem 6. The hydrogen 1s state

**Lecturer:** For hydrogen, $Z=1$, tabulate the contributions to the polarisability. Find the second-order shift in a field of 0.1 V/nm and the part of it that is due to the continuum. Then decide whether a larger nuclear charge changes the shares.

**Solution**

**Student:** Equations (5) to (7) give the following.

| Intermediate states | Oscillator strength | Contribution to $\alpha$ in $a_0^3$ | Share of $\alpha$ in per cent |
|---|---|---|---|
| $2p$ | 0.4162 | 2.9596 | 65.8 |
| $3p$ | 0.0791 | 0.4005 | 8.9 |
| $np$ with $n\ge4$ | 0.0697 | 0.3032 | 6.7 |
| All bound states | 0.5650 | 3.6633 | 81.4 |
| Continuum | 0.4350 | 0.8367 | 18.6 |

The total $\tfrac92a_0^3$ is a volume of 0.667 Å³. In SI units the second-order shift is

$$\Delta E=-\frac12\,(4\pi\varepsilon_0)\,\frac92a_0^3\,F^2 ,$$

which is −2.32 × 10⁻⁶ eV in the given field. The bound states supply −1.88 × 10⁻⁶ eV and the continuum −4.31 × 10⁻⁷ eV. The continuum thus contributes more than all the bound states above $2p$ together, whose part of $\alpha$ is 0.704 $a_0^3$.

One thing looks inconsistent. The continuum holds 43.5 per cent of the oscillator strength, yet it gives 18.6 per cent of $\alpha$.

**Lecturer:** The polarisability weights each strength by $1/\omega^2$. Bound states have $\tfrac38\le\omega_n<\tfrac12$, so their weights exceed 4. Continuum states have $\omega_E>\tfrac12$, so their weights are below 4. Hence $\alpha_b>4f_b$ and $\alpha_c<4f_c$, which gives $\alpha_c/\alpha_b<f_c/f_b$. The continuum must have a smaller share of the polarisability than of the oscillator strength.

**Student:** A larger nuclear charge raises the ionisation threshold. Shouldn't that reduce the continuum's share further?

**Lecturer:** It raises the bound excitation energies by the same factor $Z^2$ and leaves the oscillator strengths unchanged, as Problem 1 showed. For a nonrelativistic electron in the 1s state of a fixed point nucleus, the bound $np$ states therefore give 3.663 $a_0^3/Z^4$ and the continuum gives 0.837 $a_0^3/Z^4$, out of the total $9a_0^3/(2Z^4)$. The continuum's share is about 19 per cent, in hydrogen and at each other $Z$ of this Hamiltonian.